\section*{Nearest-impurity exclusion between Brooks-Herring and Conwell-Weisskopf scattering}

\section{A halved rate and a small change in mobility}

In a model of compensated n-type GaAs at 77 K, discarding all but the nearest impurity lowers the total scattering rate at energy $3k_BT$ from $15.8\times10^{12}$ to $7.2\times10^{12}\,\mathrm{s^{-1}}$. The impurity-limited mobility nevertheless rises by just 15 per cent, from 85\,000 to 98\,000 $\mathrm{cm^2/(V\,s)}$. It also exceeds the Conwell-Weisskopf value, 94\,000, so the combined result does not lie between the two limits it connects. The first fact follows from which collisions the exclusion removes, the second from the electronic screening that still acts alongside it.

The carriers have an isotropic parabolic band with mass $m$, energy $E=\hbar^2k^2/(2m)$ and speed $v=\hbar k/m$. Impurities of charge $\pm e$ are placed independently at random with density $N$. The permittivity is $\varepsilon$, and scattering is elastic. Below, BH, CW and R denote Brooks-Herring, Conwell-Weisskopf and Ridley's exclusion model.

The carrier path is divided into independent segments of length $a$. In each segment, the impurity with the smallest impact parameter $b$ is the sole candidate for scattering. ``Nearest'' therefore refers to distance from the path. This rule is a closure, not an exact solution of the many-impurity problem: real small deflections from several impurities can add.

\section{The exclusion probability}

Put $M$ impurities in a volume $\Omega$, with $N=M/\Omega$. The probability that a chosen volume $V$ is empty is
\begin{equation}
\left(1-\frac{V}{\Omega}\right)^M
=\left(1-\frac{NV}{M}\right)^M\longrightarrow e^{-NV}
\end{equation}
as $M\to\infty$ at fixed $N$. For a cylinder around one path segment, $V=\pi b^2a$, so
\begin{equation}
P(b)=e^{-\pi Nab^2}.                                      \label{eq:P}
\end{equation}
The same result follows by growing the cylinder. An added annulus contains an impurity with probability $2\pi Nab\,db$, so $dP=-2\pi Nab\,P\,db$; integration with $P(0)=1$ gives Eq.~\eqref{eq:P}.

The length $a$ must be supplied separately. Ridley's choice is the most probable distance between neighbouring impurities. A sphere of radius $r$ around an impurity contains no other with probability $e^{-4\pi Nr^3/3}$. Minus its derivative is the nearest-neighbour density,
\begin{equation}
p(r)=4\pi Nr^2e^{-4\pi Nr^3/3}.
\end{equation}
At its maximum,
\begin{equation}
\frac{d\ln p}{dr}=\frac2r-4\pi Nr^2=0,
\qquad a=(2\pi N)^{-1/3}.                                  \label{eq:a}
\end{equation}
This fixes the convention but does not prove that segments of this length are independent.

\section{The screened cross-section}

Let $C=e^2/(4\pi\varepsilon)$ and let the screened energy be $V(r)=\pm Ce^{-r/L}/r$. For momentum transfer $\hbar q$, the first Born amplitude has magnitude
\begin{align}
|f|&=\frac{m}{2\pi\hbar^2}
\left|\int V(r)e^{-i\mathbf q\cdot\mathbf r}\,d^3r\right|
=\frac{2mC}{\hbar^2q}\int_0^\infty e^{-r/L}\sin(qr)\,dr \nonumber\\
&=\frac{2mC}{\hbar^2}\frac1{q^2+L^{-2}}.
\end{align}
The angular integral supplied $4\pi\sin(qr)/(qr)$, and the radial integral is $q/(q^2+L^{-2})$. The sign of the charge disappears at this order.

Elastic scattering through $\theta$ has $q=2k\sin(\theta/2)$. Define
\begin{equation}
x=\sin^2\frac\theta2,\qquad s=\frac1{4k^2L^2},\qquad
K=\frac{C}{2E}=\frac{e^2}{8\pi\varepsilon E}.
\end{equation}
Then $q^2+L^{-2}=4k^2(x+s)$. Since $\hbar^2k^2=2mE$, the prefactor is $2mC/(4\hbar^2k^2)=C/(4E)=K/2$, and
\begin{equation}
\frac{d\sigma}{d\Omega}=\frac{K^2}{4(x+s)^2}.              \label{eq:BHdiff}
\end{equation}
Also $d\Omega=2\pi\sin\theta\,d\theta=4\pi\,dx$, because $dx=\frac12\sin\theta\,d\theta$.

Exclusion needs a relation between angle and impact parameter. Assign to $b$ the area that produces deflections larger than $\theta$:
\begin{equation}
\pi b^2=\int_x^1\frac{\pi K^2\,dx'}{(x'+s)^2}
=\pi K^2\left(\frac1{x+s}-\frac1{1+s}\right).              \label{eq:b}
\end{equation}
For $s=0$ this becomes $b^2=K^2(1/x-1)$, or $b=K\cot(\theta/2)$, the classical Coulomb relation. For finite $L$ it is an assignment of Born cross-section to area, not the classical orbit in a screened potential.

Setting $x=0$ gives the largest assigned impact parameter and the total BH cross-section:
\begin{equation}
b_L^2=\frac{K^2}{s(1+s)},\qquad
\sigma=\frac{\pi K^2}{s(1+s)}.                             \label{eq:sigma}
\end{equation}

\section{The total rate}

Each area element $d(\pi b^2)$ contributes if no impurity lies closer to the path. Hence
\begin{equation}
\sigma_R=\int_0^\sigma e^{-NaA}\,dA
=\frac{1-e^{-Na\sigma}}{Na},\qquad A=\pi b^2.
\end{equation}
With $W_{BH}=Nv\sigma$ and $W_R=Nv\sigma_R$,
\begin{equation}
W_R=\frac va\left(1-e^{-aW_{BH}/v}\right)
=\frac va(1-e^{-\eta}),\qquad \eta=Na\sigma.               \label{eq:WR}
\end{equation}
Here $\eta$ is the mean number of impurities inside the assigned scattering area of one segment. If $\eta\ll1$, expanding the exponential gives $W_R\simeq W_{BH}(1-\eta/2)$. If $\eta\gg1$, nearly every segment has one event and $W_R$ approaches $v/a$. The unscreened total cross-section diverges, but this rate remains finite.

\section{The momentum-relaxation rate}

Mobility depends on loss of forward momentum, so each event is weighted by $1-\cos\theta=2x$. Put
\begin{equation}
y=\frac1{x+s},\quad y_0=\frac1{1+s},\quad y_1=\frac1s,
\quad \Lambda=\pi NaK^2.
\end{equation}
Equation~\eqref{eq:b} gives $\pi b^2=\pi K^2(y-y_0)$. The area element is therefore $\pi K^2dy$, the weight is $2(1/y-s)$, and the exclusion factor is $e^{-\Lambda(y-y_0)}$. Thus
\begin{equation}
\sigma_m=2\pi K^2G_R,\qquad
G_R=\int_{y_0}^{y_1}\left(\frac1y-s\right)
e^{-\Lambda(y-y_0)}dy.                                    \label{eq:Gint}
\end{equation}
With $E_1(z)=\int_z^\infty e^{-t}dt/t$, substituting $t=\Lambda y$ in the first term and integrating the second directly gives
\begin{align}
G_R={}&e^{\Lambda y_0}[E_1(\Lambda y_0)-E_1(\Lambda y_1)]\nonumber\\
&-\frac s\Lambda\left[1-e^{-\Lambda(y_1-y_0)}\right].       \label{eq:GR}
\end{align}
The relaxation rate is $1/\tau_R=2\pi NvK^2G_R$. Since $y_1-y_0=1/[s(1+s)]$, the last exponent equals $-\eta$.

For numerical use over a wide energy range, put $y=y_0e^w$ in Eq.~\eqref{eq:Gint}. Then $dy/y=dw$ and $y_1/y_0=1+1/s$, so
\begin{equation}
G_R=\int_0^{\ln(1+1/s)}
\left(1-\frac{se^w}{1+s}\right)
\exp\left[-\frac{\Lambda(e^w-1)}{1+s}\right]dw.             \label{eq:Gnum}
\end{equation}
This form avoids the product of a very large exponential and a very small $E_1$ at low energy, and the division by a small $\Lambda$ in Eq.~\eqref{eq:GR}.

\section{The two limits}

\subsection{Weak exclusion: Brooks-Herring}

At fixed $s$, let $\Lambda\to0$, and hence $\eta\to0$. The exponential in Eq.~\eqref{eq:Gint} becomes one:
\begin{align}
G_R\to G_{BH}&=\ln\frac{y_1}{y_0}-s(y_1-y_0)\nonumber\\
&=\ln\left(1+\frac1s\right)-\frac1{1+s}.                   \label{eq:GBH}
\end{align}
This is the BH momentum factor.

\subsection{No electronic screening: Conwell-Weisskopf form}

At fixed $\Lambda$, let $L\to\infty$, so $s\to0$. Then $y_0\to1$, $y_1\to\infty$, the last term of Eq.~\eqref{eq:GR} vanishes, and
\begin{equation}
G_R\to G_0=e^\Lambda E_1(\Lambda).
\end{equation}
For small $\Lambda$, integration by parts gives
\begin{equation}
E_1(\Lambda)=-e^{-\Lambda}\ln\Lambda
+\int_\Lambda^\infty e^{-t}\ln t\,dt
\simeq-\ln\Lambda-\gamma,                                  \label{eq:E1}
\end{equation}
where $\gamma=-\int_0^\infty e^{-t}\ln t\,dt$ is Euler's constant.

The CW model instead cuts off the Coulomb cross-section sharply at half the mean spacing, $b_c=N^{-1/3}/2$. Since $x=K^2/(K^2+b^2)$ when $s=0$,
\begin{equation}
\begin{split}
\sigma_m^{CW}&=\int_0^{b_c^2}\frac{2K^2}{K^2+b^2}\,\pi\,d(b^2)
=2\pi K^2G_{CW},\\
G_{CW}&=\ln\left(1+\frac{b_c^2}{K^2}\right).
\end{split}
\end{equation}
For $K\ll b_c$ this is $\ln(b_c^2/K^2)$. Equating that form to Eq.~\eqref{eq:E1} defines the sharp cutoff equivalent to exclusion:
\begin{equation}
b_{\rm eff}^2=\frac{e^{-\gamma}}{\pi Na},\qquad
b_{\rm eff}=0.574\,N^{-1/3}.                               \label{eq:beff}
\end{equation}
Statistical exclusion thus reproduces the CW logarithm, with 0.574 in place of 0.5. The constant difference is $G_0-G_{CW}\to2\ln(0.5743/0.5)=0.277$. Its relative importance falls as the logarithm grows.

\section{Why the result can lie outside the two limits}

Because the exclusion factor never exceeds one, $G_R\le G_{BH}$. There is a second bound. At fixed $b$,
\begin{equation}
x=\frac1{b^2/K^2+y_0}-s,\qquad
\frac{\partial x}{\partial s}
=\frac{y_0^2}{(b^2/K^2+y_0)^2}-1\le0,
\end{equation}
where $dy_0/ds=-y_0^2$ was used. Screening reduces every assigned deflection and removes those beyond $b_L$. Hence $G_R\le G_0$ as well. Neither bound involves $G_{CW}$, so R may scatter less than both BH and CW.

For $s\ll1$ and $\Lambda\ll1$, one has $\Lambda/s\simeq\eta$, and Eq.~\eqref{eq:GR} becomes
\begin{equation}
G_R\simeq-\ln\Lambda-\gamma-E_1(\eta)
-\frac{1-e^{-\eta}}\eta.                                   \label{eq:cross}
\end{equation}
The last two terms are the reduction that electronic screening adds to exclusion. Near $\eta\sim1$ neither mechanism can be ignored. At large $\eta$ the reduction is about $1/\eta$. It drops below the offset 0.277 when $\eta$ exceeds about 3.6; beyond that, R scatters more than CW at the same energy.

\section{Numbers for compensated GaAs}

The example has donor density $2\times10^{15}$ and acceptor density $1\times10^{15}\,\mathrm{cm^{-3}}$. Full ionization gives $N=3\times10^{15}$ and $n=1\times10^{15}\,\mathrm{cm^{-3}}$ electrons. The rough material inputs are $m=0.067m_0$ and relative permittivity 12.9.

For nondegenerate electrons, an electrostatic potential $\phi$ changes the density by $ne\phi/(k_BT)$ to first order. Poisson's equation then gives $\nabla^2\phi=\phi/L^2$ away from the impurity, with
\begin{equation}
L^2=\frac{\varepsilon k_BT}{e^2n}.                         \label{eq:Debye}
\end{equation}
At 77 K, $L=68.8$ nm. At $E=3k_BT=19.9$ meV, $K=2.80$ nm, $a=37.6$ nm, $s=0.00151$ and $\Lambda=0.00278$. The largest assigned impact parameter is $b_L=72.1$ nm, so
\begin{equation}
\eta=\pi Nab_L^2
=\pi(3\times10^{-6})(37.6)(72.1)^2\simeq1.84,
\end{equation}
with lengths in nm. The ceiling is $v/a=8.60\times10^{12}\,\mathrm{s^{-1}}$, and
\begin{equation}
W_R=8.60\times10^{12}(1-e^{-1.84})
\simeq7.2\times10^{12}\,\mathrm{s^{-1}}.
\end{equation}

The momentum factors are $G_{BH}=5.50$, $G_{CW}=5.04$ and $G_R=4.81$. Exclusion removes 54 per cent of the BH total rate but 13 per cent of its momentum-relaxation rate. The factor $e^{-\pi Nab^2}$ acts most strongly at large $b$, where the deflection and the weight $2x$ are small. Equation~\eqref{eq:cross} also explains the position below CW: the unscreened exclusion value is 5.32, from which $(1-e^{-1.84})/1.84=0.46$ and a further 0.06 from $E_1(\eta)$ are subtracted.

A random sample of one million segments tests the spatial rule. The fraction with no impurity within 25 nm is 0.80105, against 0.80145 from Eq.~\eqref{eq:P}. The fraction with an event is 0.8406, against 0.8414, a difference of about two standard errors. The mean $1-\cos\theta$ per segment is 0.0269, against $2\Lambda G_R=0.0268$.

\subsection{From relaxation time to mobility}

For electrons in a field $F$ along $x$, the linear Boltzmann equation balances $-(eF/m)\partial f_0/\partial v_x$ against $-f_1/\tau$. For a Maxwell distribution, $\partial f_0/\partial v_x=-mv_xf_0/(k_BT)$, so $f_1=-eF\tau v_xf_0/(k_BT)$. The drift speed per unit field is $\mu=e\langle\tau v_x^2\rangle/(k_BT)$. With $\langle v_x^2\rangle=v^2/3$ at fixed energy, $v^2=2E/m$, $u=E/(k_BT)$ and energy weight $2u^{1/2}e^{-u}/\sqrt\pi$,
\begin{equation}
\mu=\frac em\,\frac4{3\sqrt\pi}
\int_0^\infty u^{3/2}e^{-u}\tau(uk_BT)\,du.                 \label{eq:mu}
\end{equation}
Since $vK^2\propto E^{-3/2}$, $\tau\propto E^{3/2}$ apart from the variation of $G$. With $G$ held constant, the integrand varies as $u^3e^{-u}$ and peaks at $u=3$, which is why $3k_BT$ is taken as the representative energy. The growth of $G$ with energy moves the peak somewhat lower. The integral gives 85\,000, 94\,000 and 98\,000 $\mathrm{cm^2/(V\,s)}$ for BH, CW and R.

\section{Two ways to move through the crossover}

First hold $N$ and $E$ at the example values and vary $L$. The CW factor stays at 5.04.

\begin{center}
\begin{tabular}{rrr}
$L$ (nm) & $G_{BH}$ & $G_R$\\
5 & 0.726 & 0.725\\
20 & 3.06 & 3.00\\
68.8 & 5.50 & 4.81\\
300 & 8.44 & 5.30\\
3000 & 13.05 & 5.32
\end{tabular}
\end{center}

Strong screening gives BH. Weak screening makes $G_{BH}$ grow logarithmically, while $G_R$ saturates at 5.32. This is 0.29 above CW, close to the offset 0.277 derived from Eq.~\eqref{eq:beff} for $\Lambda\to0$.

Next set $n=N$ and change both together at 77 K. For $s\ll1$,
\begin{equation}
\eta\simeq4\pi Nak^2K^2L^2\propto N^{-1/3},
\end{equation}
because $NL^2$ is constant by Eq.~\eqref{eq:Debye} and $a\propto N^{-1/3}$. Dilution therefore strengthens exclusion. If $L$ were held fixed instead, $\eta\propto Na\propto N^{2/3}$ and dilution would lead to BH.

\begin{center}
\begin{tabular}{rrrr}
$N$ (cm$^{-3}$) & $\eta$ at $3k_BT$ & $\mu_R/\mu_{BH}$ & $\mu_R/\mu_{CW}$\\
$10^{13}$ & 4.12 & 1.14 & 1.00\\
$10^{14}$ & 1.91 & 1.10 & 1.04\\
$10^{15}$ & 0.89 & 1.08 & 1.13\\
$10^{16}$ & 0.41 & 1.07 & 1.37
\end{tabular}
\end{center}

The agreement with CW at $10^{13}\,\mathrm{cm^{-3}}$ is a crossing, not the final limit: $\eta=4.12$ is near the value 3.6 at which the offset and the residual screening cancel. The approach to BH is slow for two reasons. For small $\eta$ and $s$, Eq.~\eqref{eq:cross} gives $G_{BH}-G_R\simeq\eta/2$, so the relative correction is $\eta/(2G_{BH})$. As the density rises, $\eta$ falls only as $N^{-1/3}$, and $G_{BH}$ in the denominator falls too. These are impurity-only mobilities.

\section{Accuracy and limits of use}

The choice of $a$ matters moderately. Replacing the most probable neighbour distance by the mean, 38.4 nm, changes $\mu_R$ by 0.3 per cent. Using $N^{-1/3}=69.3$ nm raises it by 9 per cent, more than half the size of the exclusion correction itself.

The Born approximation requires $kK\ll1$ for a nearly unscreened Coulomb centre, whereas here $kK=0.52$. Partial-wave cross-sections for the same screened potential at $3k_BT$ are 0.97 of the Born momentum value for donors and 0.86 for acceptors. Weighted by density, the ratio is 0.93. The equal-area assignment has a separate error: at $b=30$ nm it gives $9.7^\circ$, against $8.9^\circ$ for the classical orbit in the repulsive screened potential. The error grows toward $b_L$, where the assigned angle goes to zero while the classical one does not: at $b=70$ nm the values are $1.1^\circ$ and about $2.7^\circ$. With classical orbits in place of the assignment, the same exclusion factor removes about 18 per cent of the momentum cross-section at $3k_BT$ rather than 13, so the size of the correction depends on the assignment. The picture of a path passing one impurity at a time also needs $ka\gg1$; here $ka=7.0$, but this condition fails for sufficiently slow carriers. A definite angle for each $b$ needs more: the deflection, about $2K/b$, must exceed the diffraction angle $1/(kb)$, which means $kK\gg1$, the opposite of the Born condition. At $kK=0.52$ neither holds well, and the relation between $b$ and $\theta$ is a convention of the model.

The densities describe a lightly doped GaAs layer with substantial compensation. Of the neglected effects estimated here, phonon scattering is the largest. With rough GaAs lattice parameters, and with each polar-phonon absorption counted as a complete loss of forward momentum, deformation-potential acoustic scattering and polar absorption add about 30 per cent to the R momentum rate at $3k_BT$. Applying that ratio at all energies would lower $\mu_R$ to about 75\,000 $\mathrm{cm^2/(V\,s)}$. The real reduction is larger, because the phonon share of the scattering grows with energy and because this estimate omits piezoelectric scattering and polar-phonon emission. Emission becomes possible above the phonon energy, 36 meV or $5.4k_BT$, and soon outpaces impurity scattering there. A hydrogenic donor level freezes out 13 per cent of the electrons. Counting only the fewer charged centres and the changed screening, this raises $\mu_R$ by 4 per cent. The neutral donors so formed also scatter; that is not included and offsets the gain at least in part, so 4 per cent is an upper bound and not the net effect. Degeneracy changes the screening length by 0.3 per cent, and the nonparabolicity parameter $E(1-m/m_0)^2/E_g$, with a gap $E_g$ of about 1.5 eV, is 1.2 per cent at $3k_BT$.

The exclusion correction to the mobility, 15 per cent, is thus smaller than the phonon correction and about twice the Born error at $3k_BT$. For these parameters, Eq.~\eqref{eq:GR} gives a smooth passage between two cutoffs, but a difference of a few per cent between cutoff models lies within the errors estimated above.

\section*{Table of computed values}
\begin{verbatim}
T 77 K; m*/m0 0.067; eps 12.9
N_D 2.00e+15, N_A 1.00e+15 cm^-3
N 3.00e+15, n 1.00e+15 cm^-3
kT 6.635 meV; E=3kT 19.906 meV
k 0.1871 nm^-1; v 3.233e+07 cm/s
a 37.575 nm; numerical neighbour mode 37.575 nm
L 68.777 nm; K 2.8038 nm; b_limit 72.105 nm
s 0.001510; Lambda 0.002784; eta 1.8412
k*a 7.030; k*L 12.868 (dimensionless)
P(b=25 nm): sample 0.80105, formula 0.80145
Scattering fraction: sample 0.84060, formula 0.84137
Mean 1-cos(theta): sample 0.026892, formula 0.026773
BH total rate 1.5841e+13 s^-1
R total rate 7.2388e+12 s^-1; ceiling v/a 8.6036e+12 s^-1
G: BH 5.4988, CW 5.0362, R 4.8085
G unscreened exclusion 5.3242
Exclusion cutoff*N^(1/3) 0.57427; CW 1/2
R momentum relaxation rate 2.3035e+11 s^-1
BH impurity mobility 84960 cm^2/(V s)
CW impurity mobility 93586 cm^2/(V s)
R impurity mobility 98121 cm^2/(V s)
Fixed N, E=3kT: L(nm), G_BH, G_R
5.0  0.7264  0.7250
20.0  3.0607  2.9957
68.8  5.4988  4.8085
300.0  8.4418  5.2958
3000.0  13.0468  5.3240
n=N: N(cm^-3), eta at 3kT, mu BH/CW/R (cm^2/(V s))
1.0e+13 4.115 13959023 15849659 15858210
1.0e+14 1.910 1803290 1918924 1991727
1.0e+15 0.885 254879 243924 275521
1.0e+16 0.405 43408 33718 46290
Partial-wave/Born: donor 0.9671, acceptor 0.8553
Partial-wave/Born: impurity mix 0.9298
Angle at b=30 nm: assigned 9.701, classical 8.888 deg
a=mean neighbour: 38.409 nm, R mobility 98369 cm^2/(V s)
a=N^(-1/3): 69.336 nm, R mobility 106750 cm^2/(V s)
Fermi/Debye screening-length ratio 1.00312
Hydrogenic binding 5.478 meV; carrier freeze-out 13.10 %
R mobility with freeze-out 102172 cm^2/(V s)
Nonparabolicity E(1-m*/m0)^2/Eg 1.155 %
Polar phonon absorption rate 3.2036e+10 s^-1
Acoustic phonon rate 3.8663e+10 s^-1
Phonon/R impurity rate 30.69 %
\end{verbatim}
